# Finite-Time Runaway of Oxide Breakdown Current and Its Series-Resistance Limit: verification in Python

```python
"""Finite-time runaway of a breakdown current I that obeys dI/dt = k I^p.

Result under test, for p > 1 and initial current I0:
    I(t) = I0 (1 - t/t_run)^(-1/(p-1)),  t_run = I0^(1-p) / ((p-1) k),
and the time to a finite failure current If:
    t_fail = (I0^(1-p) - If^(1-p)) / ((p-1) k).
With series resistance R the current is bounded by V/R and the singularity
disappears. S is the current the spot would carry at the full bias V:
I = S (1 - I R/V)^m, with dS/dt = k I^p exp(-gamma I R) * thermal factor.
Units: current uA, time s, voltage V, resistance V/uA (1 kOhm = 1e-3 V/uA).
The number k equals the growth rate in uA/s at a current of 1 uA.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipkm1

# Chosen model parameters
K_GROWTH = 1e-3          # uA/s at 1 uA
POWER = 1.5
I_START, I_FAIL = 1.0, 100.0
BIAS = 2.8               # V
THICKNESS_NM = 2.0
R_SERIES = 1e-3          # V/uA
GAMMA = 8.0              # 1/V, residual acceleration at fixed current
TEMPERATURE = 400.0      # K
ACTIVATION = 0.4         # eV
KAPPA = 100.0            # W/(m K)
SPOT_RADIUS = 5e-9       # m
AREA_CM2 = 1e-8
TUNNEL_DENSITY = 10.0    # A/cm2


def closed_time(start, stop, p=POWER):
    return (start**(1-p) - stop**(1-p)) / ((p-1)*K_GROWTH)


def closed_current(t, start, p=POWER):
    return start*(1 - t/closed_time(start, np.inf, p))**(-1/(p-1))


def temperature_rise(power_uw):
    return power_uw*1e-6 / (4*KAPPA*SPOT_RADIUS)


def thermal_factor(current, r):
    hot = TEMPERATURE + temperature_rise(current*(BIAS - current*r))
    return np.exp(ACTIVATION*charge/boltzmann*(1/TEMPERATURE - 1/hot))


def full_bias_current(current, r, m):
    return current*(1 - current*r/BIAS)**(-m)


def actual_current(s, r, m):
    if r == 0:
        return s
    return brentq(lambda i: i - s*(1 - i*r/BIAS)**m, 0, BIAS/r)


def evolve(start, t_end, stop=None, p=POWER, r=0.0, m=1, gamma=0.0,
           heat=False):
    """Integrate ln S directly in time, stopping at current stop if given."""
    def slope(t, y):
        s = np.exp(min(y[0], 60.0))
        i = actual_current(s, r, m)
        rate = K_GROWTH*i**p*np.exp(-gamma*i*r)
        if heat:
            rate *= thermal_factor(i, r)
        return [rate/s]

    events = None
    if stop is not None:
        goal = np.log(full_bias_current(stop, r, m))

        def events(t, y):
            return y[0] - goal
        events.terminal = True
    y0 = [np.log(full_bias_current(start, r, m))]
    sol = solve_ivp(slope, (0, t_end), y0, method="DOP853", rtol=1e-10,
                    atol=1e-10, events=events, dense_output=True)
    assert sol.success
    return sol


def ode_time(start, stop, **options):
    sol = evolve(start, 1e9, stop, **options)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


def integral_time(start, stop, r=0.0, m=1, gamma=0.0, heat=False):
    """Time from the change of variable S -> I, by quadrature in ln I."""
    def integrand(u):
        i = np.exp(u)
        x = i*r/BIAS
        ds_di = (1-x)**(-m-1)*(1-x+m*x)
        rate = K_GROWTH*i**POWER*np.exp(-gamma*i*r)
        if heat:
            rate *= thermal_factor(i, r)
        return i*ds_di/rate
    return quad(integrand, np.log(start), np.log(stop),
                epsabs=0, epsrel=1e-10, limit=300)[0]


def close(a, b, tol):
    return abs(a-b) <= tol*abs(b)


# Closed solution and threshold times against direct time integration
for p in (1.3, 1.5, 2.3):
    for start in (0.5, 2.0):
        assert close(ode_time(start, 1e4, p=p),
                     closed_time(start, 1e4, p), 1e-6)
        t_probe = 0.8*closed_time(start, np.inf, p)
        end = np.exp(evolve(start, t_probe, p=p).y[0, -1])
        assert close(end, closed_current(t_probe, start, p), 1e-6)

# Only p > 1 gives times that converge as the threshold is raised
low_1, high_1 = ode_time(1, 1e4, p=1.0), ode_time(1, 1e8, p=1.0)
assert close(high_1, 2*low_1, 1e-6)
assert ode_time(1, 1e8, p=0.8) > 5*ode_time(1, 1e4, p=0.8)
assert ode_time(1, 1e8) < 1.02*ode_time(1, 1e4)

# Power-law dependence of the runaway time on initial current
ratio = ode_time(4, 1e6, p=2.0)/ode_time(1, 1e6, p=2.0)
assert abs(np.log(ratio)/np.log(4) + 1.0) < 1e-4

# Successive doublings form a geometric series
doublings = [ode_time(a, 2*a) for a in (1.0, 2.0, 4.0)]
shrink = 2**(-(POWER-1))
assert close(doublings[1]/doublings[0], shrink, 1e-6)
assert close(doublings[2]/doublings[1], shrink, 1e-6)
t_run = closed_time(I_START, np.inf)
assert close(doublings[0]/(1-shrink), t_run, 1e-6)

# Remaining time from current and slope on an integrated trajectory
t_mid, dt = 0.6*t_run, 1.0
path = evolve(I_START, 0.8*t_run)
before, middle, after = np.exp(path.sol([t_mid-dt, t_mid, t_mid+dt])[0])
slope_mid = (after-before)/(2*dt)
remaining = middle/((POWER-1)*slope_mid)
assert close(remaining, t_run-t_mid, 1e-4)

# Sensitivity of the threshold time, and its limit for p near one
def measured_sensitivity(p):
    h = 1e-3
    up = ode_time(I_START*np.exp(h), I_FAIL, p=p)
    down = ode_time(I_START*np.exp(-h), I_FAIL, p=p)
    return np.log(up/down)/(2*h)


sensitivity = -(POWER-1)/(1-(I_START/I_FAIL)**(POWER-1))
assert close(measured_sensitivity(POWER), sensitivity, 1e-4)
assert close(measured_sensitivity(1.0), -1/np.log(I_FAIL/I_START), 1e-4)

# Resistance and heating: quadrature against time integration
cases = {
    "R, ohmic spot m=1": dict(r=R_SERIES, gamma=GAMMA),
    "R, nonlinear spot m=4": dict(r=R_SERIES, gamma=GAMMA, m=4),
    "self-heating only": dict(heat=True),
    "R (m=1) and self-heating": dict(r=R_SERIES, gamma=GAMMA, heat=True),
}
case_times = {}
for name, options in cases.items():
    case_times[name] = integral_time(I_START, I_FAIL, **options)
    assert close(ode_time(I_START, I_FAIL, **options),
                 case_times[name], 1e-6)

# Long after the bare runaway time the resistive current is finite
t_long = 10*t_run
ceiling = BIAS/R_SERIES
late = {}
for gamma in (0.0, GAMMA):
    sol = evolve(I_START, t_long, r=R_SERIES, gamma=gamma)
    late[gamma] = actual_current(np.exp(sol.y[0, -1]), R_SERIES, 1)
    assert late[gamma] < ceiling
assert close(integral_time(I_START, late[GAMMA], r=R_SERIES, gamma=GAMMA),
             t_long, 1e-5)
s_linear = K_GROWTH*ceiling**POWER*(t_long-t_run)
gap_predicted = 1/(1+s_linear/ceiling)
# Three percent allows for the slow logarithmic approach to linear growth
assert close(1-late[0.0]/ceiling, gap_predicted, 0.03)

# Disc heating: integrate the surface flux at several points of the disc
def disc_temperature(rho, power_w):
    """rho is distance from the centre in units of the disc radius."""
    def integrand(theta):
        radius = np.sin(theta)
        complement = ((radius-rho)/(radius+rho))**2
        return radius*4*ellipkm1(complement)/(radius+rho)
    total = quad(integrand, 0, np.pi/2, points=[np.arcsin(rho)],
                 limit=300)[0]
    return power_w*total/(4*np.pi**2*KAPPA*SPOT_RADIUS)


for rho in (0.2, 0.5, 0.8):
    assert close(disc_temperature(rho, 1e-4), temperature_rise(100), 1e-6)

# Worked example
t_fail = closed_time(I_START, I_FAIL)
t_exponential = I_START**(1-POWER)/K_GROWTH*np.log(I_FAIL/I_START)
background = TUNNEL_DENSITY*AREA_CM2*1e6
biased_run = closed_time(I_START+background, np.inf)

print(f"growth exponent p = {POWER:.2f}")
print(f"growth rate at 1 uA = {K_GROWTH*1e3:.2f} nA/s")
print(f"initial current = {I_START:.2f} uA")
print(f"failure current = {I_FAIL:.1f} uA")
print(f"bias = {BIAS:.2f} V, oxide thickness = {THICKNESS_NM:.1f} nm")
print(f"bias/thickness = {BIAS/THICKNESS_NM*10:.1f} MV/cm")
print(f"runaway time = {t_run:.1f} s = {t_run/60:.2f} min")
print(f"time to failure current = {t_fail:.1f} s = {t_fail/60:.2f} min")
print(f"same initial rate, exponential growth: {t_exponential:.1f} s")
for fraction in (0.25, 0.5, 0.75, 0.9):
    t = fraction*t_run
    print(f"current at {t:.0f} s = {closed_current(t, I_START):.3f} uA")
for start in (0.5, 1.0, 2.0, 4.0):
    print(f"I0 = {start:.1f} uA: runaway {closed_time(start, np.inf):.1f} s,"
          f" failure {closed_time(start, I_FAIL):.1f} s")
print(f"d ln(runaway time)/d ln I0 = {-(POWER-1):.3f}")
print(f"d ln(failure time)/d ln I0 = {sensitivity:.4f}")
for number, value in enumerate(doublings, 1):
    print(f"doubling {number} takes {value:.1f} s")
print(f"ratio of successive doubling times = {shrink:.4f}")
print(f"at {t_mid:.0f} s: current = {middle:.3f} uA")
print(f"at {t_mid:.0f} s: slope = {slope_mid*1e3:.3f} nA/s")
print(f"remaining time from these = {remaining:.1f} s")
print(f"series resistance = {R_SERIES*1e3:.2f} kOhm")
print(f"residual voltage acceleration = {GAMMA:.1f} 1/V")
print(f"series voltage drop at failure = {I_FAIL*R_SERIES:.3f} V")
print(f"current ceiling V/R = {ceiling:.1f} uA")
print(f"temperature = {TEMPERATURE:.0f} K, activation = {ACTIVATION:.2f} eV")
print(f"thermal conductivity = {KAPPA:.0f} W/(m K)")
print(f"spot radius = {SPOT_RADIUS*1e9:.1f} nm")
for current in (I_START, I_FAIL):
    print(f"heating at {current:.0f} uA, no R: "
          f"{temperature_rise(current*BIAS):.2f} K, "
          f"rate factor {thermal_factor(current, 0):.3f}")
for name, value in case_times.items():
    print(f"failure time, {name}: {value:.1f} s "
          f"({100*(value/t_fail-1):+.1f} %)")
print(f"current at {t_long:.0f} s, R, gamma=0: {late[0.0]:.1f} uA")
print(f"current at {t_long:.0f} s, R, gamma={GAMMA:.0f}/V: "
      f"{late[GAMMA]:.1f} uA")
print(f"gate area = {AREA_CM2*1e8:.1f} um2")
print(f"tunnel current density = {TUNNEL_DENSITY:.1f} A/cm2")
print(f"background tunnel current = {background:.3f} uA")
print(f"runaway time if background is counted in I0 = {biased_run:.1f} s "
      f"({100*(biased_run/t_run-1):+.1f} %)")
print("no test failed")
```

Running it gives:

```
growth exponent p = 1.50
growth rate at 1 uA = 1.00 nA/s
initial current = 1.00 uA
failure current = 100.0 uA
bias = 2.80 V, oxide thickness = 2.0 nm
bias/thickness = 14.0 MV/cm
runaway time = 2000.0 s = 33.33 min
time to failure current = 1800.0 s = 30.00 min
same initial rate, exponential growth: 4605.2 s
current at 500 s = 1.778 uA
current at 1000 s = 4.000 uA
current at 1500 s = 16.000 uA
current at 1800 s = 100.000 uA
I0 = 0.5 uA: runaway 2828.4 s, failure 2628.4 s
I0 = 1.0 uA: runaway 2000.0 s, failure 1800.0 s
I0 = 2.0 uA: runaway 1414.2 s, failure 1214.2 s
I0 = 4.0 uA: runaway 1000.0 s, failure 800.0 s
d ln(runaway time)/d ln I0 = -0.500
d ln(failure time)/d ln I0 = -0.5556
doubling 1 takes 585.8 s
doubling 2 takes 414.2 s
doubling 3 takes 292.9 s
ratio of successive doubling times = 0.7071
at 1200 s: current = 6.250 uA
at 1200 s: slope = 15.625 nA/s
remaining time from these = 800.0 s
series resistance = 1.00 kOhm
residual voltage acceleration = 8.0 1/V
series voltage drop at failure = 0.100 V
current ceiling V/R = 2800.0 uA
temperature = 400 K, activation = 0.40 eV
thermal conductivity = 100 W/(m K)
spot radius = 5.0 nm
heating at 1 uA, no R: 1.40 K, rate factor 1.041
heating at 100 uA, no R: 140.00 K, rate factor 20.259
failure time, R, ohmic spot m=1: 1987.5 s (+10.4 %)
failure time, R, nonlinear spot m=4: 2044.9 s (+13.6 %)
failure time, self-heating only: 1380.5 s (-23.3 %)
failure time, R (m=1) and self-heating: 1451.5 s (-19.4 %)
current at 20000 s, R, gamma=0: 2797.0 uA
current at 20000 s, R, gamma=8/V: 920.7 uA
gate area = 1.0 um2
tunnel current density = 10.0 A/cm2
background tunnel current = 0.100 uA
runaway time if background is counted in I0 = 1906.9 s (-4.7 %)
no test failed
```
